# Multisubband RPA dielectric matrix and the coupling of intrasubband scattering potentials: a numerical check

```python
"""Static multisubband dielectric matrix in the random-phase approximation.

Result under test:  U_ij = sum_mn eps_ij,mn V_mn,
    eps_ij,mn = delta_im delta_jn + F_ij,mn(q) P_mn(q)
U: bare potential energy, V: screened one, both as matrix elements between
subband envelopes; F: Coulomb matrix element of two envelope products;
P: minus the polarization of a subband pair; q: in-plane wave vector.
Off-diagonal F_00,11 couples the two intrasubband potentials V_00 and V_11.
Internally atomic units; printed numbers use eV and angstrom.
"""
import numpy as np
from scipy.constants import physical_constants

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
AREA_ENERGY = HARTREE * BOHR**2

mass, kappa, spin = 0.1, 12.0, 2
width = 150.0 / BOHR
fermi = 0.07 / HARTREE
n_grid = 600
step = width / n_grid
z = (np.arange(n_grid) + 0.5) * step
distance = np.abs(z[:, None] - z[None, :])


def subbands(count, drop=0.0):
    """Edges (lowest = 0) and envelopes of a hard-wall well with a linear tilt."""
    n = np.arange(1, 25)
    sines = np.sqrt(2 / width) * np.sin(np.pi * n[:, None] * z / width)
    h = np.diag((np.pi * n / width) ** 2 / (2 * mass))
    h = h + drop * (sines * (z / width)) @ sines.T * step
    energy, vectors = np.linalg.eigh(h)
    return energy[:count] - energy[0], vectors[:, :count].T @ sines


def coulomb(xi, q):
    """F for all ordered pairs, from the in-plane Fourier transformed kernel."""
    pairs = (xi[:, None, :] * xi[None, :, :]).reshape(-1, n_grid) * step
    return 2 * np.pi / (kappa * q) * pairs @ np.exp(-q * distance) @ pairs.T


def polarization(q, edges, mu, temperature=0.0):
    """Closed zero-temperature form, averaged over mu if temperature > 0."""
    if temperature > 0:
        s = (np.arange(40000) + 0.5) / 40000
        mu = mu + temperature * np.log(s / (1 - s))

    def part(a, edge):
        k2q2 = 2 * mass * np.maximum(mu - edge, 0) * q**2
        root = np.sqrt(np.maximum(a * a - k2q2, 0))
        # rationalized form of a - sign(a)*root, free of cancellation
        return np.where(root > 0, k2q2 / (a + np.sign(a) * root), a)

    size = len(edges)
    p = np.zeros((size, size))
    for m in range(size):
        for n in range(size):
            gap = mass * (edges[n] - edges[m])
            total = part(q*q/2 + gap, edges[m]) + part(q*q/2 - gap, edges[n])
            p[m, n] = spin * mass / (2 * np.pi * q * q) * np.mean(total)
    return p


def screen(bare, edges, xi, q, mu, temperature=0.0):
    p = polarization(q, edges, mu, temperature).ravel()
    eps = np.eye(len(p)) + coulomb(xi, q) * p[None, :]
    return np.linalg.solve(eps, bare.ravel()).reshape(bare.shape), eps


def hartree(bare, edges, xi, q, mu, temperature):
    """Nonlinear self-consistent Hartree response to a tiny periodic potential.

    Diagonalizes the perturbed Hamiltonian; uses no polarization formula.
    """
    size = len(edges)
    scale = 1e-7
    g = np.arange(-6, 7)
    nk = int(q / 4e-4) + 1
    kx = ((np.arange(nk) + 0.5) / nk - 0.5) * q
    dky = 4e-4
    ky = np.arange(-200, 201) * dky
    diagonal = ((kx[:, None] + g * q) ** 2 / (2 * mass))[:, :, None] + edges
    diagonal = diagonal.reshape(nk, -1)
    h0 = diagonal[:, :, None] * np.eye(diagonal.shape[1])
    neighbours = np.eye(len(g), k=1) + np.eye(len(g), k=-1)
    f_matrix = coulomb(xi, q)
    v = bare * scale
    for _ in range(90):
        e, c = np.linalg.eigh(h0 + np.kron(neighbours, v))
        x = (e[:, :, None] + ky**2 / (2 * mass) - mu) / (2 * temperature)
        occupation = spin * np.sum(0.5 * (1 - np.tanh(x)), axis=2)
        occupation *= dky / (2 * np.pi)
        dens = (c * occupation[:, None, :]) @ c.transpose(0, 2, 1)
        dens = dens.sum(axis=0) * q / (nk * 2 * np.pi)
        dens = dens.reshape(len(g), size, len(g), size)
        rho = sum(dens[i + 1, :, i, :] for i in range(len(g) - 1))
        target = bare * scale + (f_matrix @ rho.ravel()).reshape(size, size)
        change = target - v
        v = v + 0.3 * change
    assert np.max(np.abs(change)) < 1e-6 * scale
    return v / scale


def impurity(xi, q, z0):
    """Bare potential energy of an electron near a unit positive charge."""
    profile = np.exp(-q * np.abs(z - z0))
    return -2 * np.pi / (kappa * q) * (xi * profile) @ xi.T * step


edges, xi = subbands(2)
k_fermi = np.sqrt(2 * mass * (fermi - edges))
print(f"well width = {width*BOHR:.0f} A, mass = {mass}, kappa = {kappa:.0f}, g = {spin}")
print(f"Fermi level above lowest edge = {fermi*HARTREE:.3f} eV")
print(f"second subband edge E1-E0 = {edges[1]*HARTREE:.5f} eV")
print(f"2k_0 = {2*k_fermi[0]/BOHR:.5f}, 2k_1 = {2*k_fermi[1]/BOHR:.5f} 1/A")

# Coulomb elements: planar kernel against an integral of the 3D interaction.
q_ref = 0.02 * BOHR
F = coulomb(xi, q_ref)
kz = np.linspace(-0.5, 0.5, 8001)
wave = np.exp(1j * kz[:, None] * (z - width / 2))
rho_k = [wave @ (xi[n] ** 2) * step for n in range(2)]
for i, j in ((0, 0), (0, 1), (1, 1)):
    integrand = 4*np.pi / (q_ref**2 + kz**2) * (rho_k[i] * rho_k[j].conj()).real
    direct = np.sum(integrand) * (kz[1] - kz[0]) / (2 * np.pi * kappa)
    assert abs(direct / F[3 * i, 3 * j] - 1) < 1e-4
assert F[0, 3] > 0 and abs(F[0, 1]) < 1e-9 * F[0, 0]

# Full dielectric matrix against nonlinear Hartree, all pairs coupled by a tilt.
tilt = 0.06 / HARTREE
edges_t, xi_t = subbands(2, tilt)
warm = 0.005 / HARTREE
bare_t = np.array([[1.0, 0.6], [0.6, -0.5]])
for q_angstrom in (0.02, 0.05):
    q = q_angstrom * BOHR
    v_rpa, _ = screen(bare_t, edges_t, xi_t, q, fermi, warm)
    v_scf = hartree(bare_t, edges_t, xi_t, q, fermi, warm)
    error = np.max(np.abs(v_rpa - v_scf))
    assert error < 2e-4
    print(f"tilted well, q = {q_angstrom} 1/A: max |RPA - Hartree| = {error:.1e}"
          " (bare V_00 = 1)")
F_t = coulomb(xi_t, q_ref)
assert abs(F_t[0, 1]) > 1e-3 * F_t[0, 0]
print(f"|F_00,01|/F_00,00 at 0.02 1/A, tilt {tilt*HARTREE:.2f} eV: "
      f"{abs(F_t[0, 1])/F_t[0, 0]:.4f}")

# Who feels whom: upper subband occupied or empty, from Hartree alone.
only_0, only_1 = np.diag([1.0, 0.0]), np.diag([0.0, 1.0])
cold, low_mu = 0.002 / HARTREE, 0.025 / HARTREE
occupied = hartree(only_1, edges, xi, q_ref, fermi, warm)[0, 0]
empty = hartree(only_1, edges, xi, q_ref, low_mu, cold)[0, 0]
reverse = hartree(only_0, edges, xi, q_ref, low_mu, cold)[1, 1]
assert occupied < -0.1 and abs(empty) < 1e-4 and reverse < -0.1
print("Hartree response at q = 0.02 1/A, symmetric well:")
print(f"  V_00/U_11, mu = {fermi*HARTREE:.3f} eV, kT = {warm*HARTREE:.3f} eV: {occupied:.4f}")
print(f"  V_00/U_11, mu = {low_mu*HARTREE:.3f} eV, kT = {cold*HARTREE:.3f} eV: {empty:.1e}")
print(f"  V_11/U_00, same mu and kT as previous line: {reverse:.4f}")


def two_subband(u0, u1, f, p0, p1):
    """Closed solution of the two coupled intrasubband equations."""
    f00, f01, f11 = f[0, 0], f[0, 3], f[3, 3]
    det = (1 + f00 * p0) * (1 + f11 * p1) - f01**2 * p0 * p1
    v0 = ((1 + f11 * p1) * u0 - f01 * p1 * u1) / det
    v1 = ((1 + f00 * p0) * u1 - f01 * p0 * u0) / det
    return v0, v1, det


# Off-centre charge drives the odd pair, which must not affect V_00 and V_11.
p_ref = polarization(q_ref, edges, fermi)
off = impurity(xi, q_ref, width / 4)
v_off, eps = screen(off, edges, xi, q_ref, fermi)
v0, v1, det = two_subband(off[0, 0], off[1, 1], F, p_ref[0, 0], p_ref[1, 1])
assert abs(off[0, 1]) > 0.01 * abs(off[0, 0])
assert np.allclose([v_off[0, 0], v_off[1, 1]], [v0, v1], rtol=1e-8)
inverse = np.linalg.inv(eps)
print("zero temperature, q = 0.02 1/A:")
print(f"  P_00 = {p_ref[0,0]/AREA_ENERGY:.6f}, P_11 = {p_ref[1,1]/AREA_ENERGY:.6f} 1/(eV A^2)")
print(f"  F_00,00 = {F[0,0]*AREA_ENERGY:.2f}, F_00,11 = {F[0,3]*AREA_ENERGY:.2f}, "
      f"F_11,11 = {F[3,3]*AREA_ENERGY:.2f} eV A^2")
print(f"  eps_00,00 = {eps[0,0]:.4f}, eps_00,11 = {eps[0,3]:.4f}")
print(f"  eps_11,00 = {eps[3,0]:.4f}, eps_11,11 = {eps[3,3]:.4f}, D = {det:.4f}")
print(f"  inverse: 00,00 = {inverse[0,0]:.4f}, 00,11 = {inverse[0,3]:.4f}, "
      f"11,11 = {inverse[3,3]:.4f}")

print("unit charge at well centre; potentials in eV A^2")
for q_angstrom in (0.005, 0.02, 0.06):
    q = q_angstrom * BOHR
    u = impurity(xi, q, width / 2)
    v, _ = screen(u, edges, xi, q, fermi)
    p, f = polarization(q, edges, fermi), coulomb(xi, q)
    print(f" q = {q_angstrom} 1/A: P_11/P_00 = {p[1,1]/p[0,0]:.4f}")
    for n in range(2):
        diag = u[n, n] / (1 + f[3 * n, 3 * n] * p[n, n])
        print(f"  subband {n}: bare {u[n,n]*AREA_ENERGY:.2f}, diagonal "
              f"{diag*AREA_ENERGY:.2f}, full {v[n,n]*AREA_ENERGY:.2f}, "
              f"(full/diag)^2 = {(v[n,n]/diag)**2:.4f}")

# Long-wave limits from moments, against the full matrix at a tiny q.
density = xi**2 * step
d = density @ distance @ density.T
s = density @ np.abs(z - width / 2)
delta = 2 * d[0, 1] - d[0, 0] - d[1, 1]
running = np.cumsum(density[0] - density[1])
assert abs(delta / (2 * np.sum(running**2) * step) - 1) < 1e-3
assert abs(delta / (5 * width / (16 * np.pi**2)) - 1) < 1e-3
tiny = 1e-6
A = 2 * np.pi / kappa
p0, p1 = np.diag(polarization(tiny, edges, fermi))
bottom = p0 + p1 + A * delta * p0 * p1
limit_0 = -(1 + A * p1 * (s[1] - s[0] + d[0, 1] - d[1, 1])) / bottom
limit_1 = -(1 + A * p0 * (s[0] - s[1] + d[0, 1] - d[0, 0])) / bottom
v, _ = screen(impurity(xi, tiny, width / 2), edges, xi, tiny, fermi)
assert np.allclose(np.diag(v), [limit_0, limit_1], rtol=2e-3)
finite_limit = -p1 / bottom
v_finite, _ = screen(only_1, edges, xi, tiny, fermi)
assert abs(v_finite[0, 0] / finite_limit - 1) < 2e-3
print("long-wave limit, two subbands:")
print(f"  d_00 = {d[0,0]*BOHR:.3f}, d_01 = {d[0,1]*BOHR:.3f}, d_11 = {d[1,1]*BOHR:.3f} A")
print(f"  s_0 = {s[0]*BOHR:.3f}, s_1 = {s[1]*BOHR:.3f}, Delta = {delta*BOHR:.4f} A")
print(f"  V_00 = {limit_0*AREA_ENERGY:.2f}, V_11 = {limit_1*AREA_ENERGY:.2f} eV A^2")
print(f"  diagonal screening would give {-AREA_ENERGY/p0:.2f} eV A^2")
print(f"  P_00 V_00 + P_11 V_11 = {p0*limit_0 + p1*limit_1:.5f}")
print(f"  V_00 for finite U_11 = 1, U_00 = 0: {finite_limit:.4f}")

# Effect of the subbands left out, and neutrality with many of them.
print("subbands kept, centre charge, q = 0.02 1/A:")
kept = {}
for count in (2, 3, 6, 10):
    e_many, xi_many = subbands(count)
    v, _ = screen(impurity(xi_many, q_ref, width / 2), e_many, xi_many, q_ref, fermi)
    kept[count] = np.diag(v)[:2]
    print(f"  {count}: V_00 = {v[0,0]*AREA_ENERGY:.2f}, V_11 = {v[1,1]*AREA_ENERGY:.2f} eV A^2")
assert np.allclose(kept[6], kept[10], rtol=0.01)
e_many, xi_many = subbands(6)
v, _ = screen(impurity(xi_many, tiny, width / 2), e_many, xi_many, tiny, fermi)
charge = np.sum(np.diag(polarization(tiny, e_many, fermi)) * np.diag(v))
assert abs(charge + 1) < 2e-3
print(f"  sum of P_nn V_nn, 6 subbands, q = {tiny/BOHR:.1e} 1/A: {charge:.5f}")
print("all good")
```

Printed output:

```
well width = 150 A, mass = 0.1, kappa = 12, g = 2
Fermi level above lowest edge = 0.070 eV
second subband edge E1-E0 = 0.05014 eV
2k_0 = 0.08573, 2k_1 = 0.04567 1/A
tilted well, q = 0.02 1/A: max |RPA - Hartree| = 4.0e-07 (bare V_00 = 1)
tilted well, q = 0.05 1/A: max |RPA - Hartree| = 7.0e-08 (bare V_00 = 1)
|F_00,01|/F_00,00 at 0.02 1/A, tilt 0.06 eV: 0.0542
Hartree response at q = 0.02 1/A, symmetric well:
  V_00/U_11, mu = 0.070 eV, kT = 0.005 eV: -0.2773
  V_00/U_11, mu = 0.025 eV, kT = 0.002 eV: -4.8e-07
  V_11/U_00, same mu and kT as previous line: -0.4119
zero temperature, q = 0.02 1/A:
  P_00 = 0.004177, P_11 = 0.004177 1/(eV A^2)
  F_00,00 = 221.86, F_00,11 = 189.99, F_11,11 = 186.85 eV A^2
  eps_00,00 = 1.9268, eps_00,11 = 0.7937
  eps_11,00 = 0.7937, eps_11,11 = 1.7805, D = 2.8008
  inverse: 00,00 = 0.6357, 00,11 = -0.2834, 11,11 = 0.6879
unit charge at well centre; potentials in eV A^2
 q = 0.005 1/A: P_11/P_00 = 1.0000
  subband 0: bare -1352.77, diagonal -210.45, full -142.22, (full/diag)^2 = 0.4567
  subband 1: bare -1252.99, diagonal -205.62, full -84.55, (full/diag)^2 = 0.1691
 q = 0.02 1/A: P_11/P_00 = 1.0000
  subband 0: bare -252.31, diagonal -130.95, full -108.06, (full/diag)^2 = 0.6809
  subband 1: bare -184.72, diagonal -103.74, full -55.58, (full/diag)^2 = 0.2870
 q = 0.06 1/A: P_11/P_00 = 0.3514
  subband 0: bare -46.60, diagonal -40.36, full -39.91, (full/diag)^2 = 0.9776
  subband 1: bare -18.25, diagonal -17.45, full -13.11, (full/diag)^2 = 0.5641
long-wave limit, two subbands:
  d_00 = 31.002, d_01 = 40.501, d_11 = 45.250 A
  s_0 = 22.302, s_1 = 37.500, Delta = 4.7495 A
  V_00 = -148.01, V_11 = -91.37 eV A^2
  diagonal screening would give -239.39 eV A^2
  P_00 V_00 + P_11 V_11 = -1.00000
  V_00 for finite U_11 = 1, U_00 = 0: -0.4652
subbands kept, centre charge, q = 0.02 1/A:
  2: V_00 = -108.06, V_11 = -55.58 eV A^2
  3: V_00 = -104.26, V_11 = -56.92 eV A^2
  6: V_00 = -103.89, V_11 = -57.10 eV A^2
  10: V_00 = -103.89, V_11 = -57.10 eV A^2
  sum of P_nn V_nn, 6 subbands, q = 1.9e-06 1/A: -0.99998
all good
```
